## Appendix: Voigt and Reuss averages for arbitrary crystal symmetry

### Premises and conventions

A single-phase polycrystal has grains of all orientations with equal weight. Its single-crystal stiffness matrix $C$ is symmetric and positive definite. Indices 1 to 6 stand for 11, 22, 33, 23, 13, 12, and shear strains are engineering strains, so that $S=C^{-1}$. The Voigt average (V) gives every grain the same strain, the Reuss average (R) the same stress. The bulk and shear moduli, derived below, are

$$9K_V=C_{11}+C_{22}+C_{33}+2(C_{12}+C_{13}+C_{23}),$$
$$15G_V=C_{11}+C_{22}+C_{33}-(C_{12}+C_{13}+C_{23})+3(C_{44}+C_{55}+C_{66}),\tag{1}$$
$$1/K_R=S_{11}+S_{22}+S_{33}+2(S_{12}+S_{13}+S_{23}),$$
$$15/G_R=4(S_{11}+S_{22}+S_{33})-4(S_{12}+S_{13}+S_{23})+3(S_{44}+S_{55}+S_{66}).\tag{2}$$

The universal anisotropy index is

$$A_U=5\,\frac{G_V}{G_R}+\frac{K_V}{K_R}-6.\tag{3}$$

The example is a model orthorhombic memory oxide with assumed stiffnesses along the cell axes $\hat a,\hat b,\hat c$. The layout axes are $x_1=(\hat a+\hat b)/\sqrt2$, $x_2=(\hat b-\hat a)/\sqrt2$ and $x_3=\hat c$. With primes for the layout axes, rotation of the tensor gives

$$C'_{11}=C'_{22}=\tfrac14(C_{11}+C_{22}+2C_{12}+4C_{66}),\quad C'_{12}=\tfrac14(C_{11}+C_{22}+2C_{12}-4C_{66}),$$
$$C'_{13}=C'_{23}=\tfrac12(C_{13}+C_{23}),\quad C'_{33}=C_{33},\quad C'_{44}=C'_{55}=\tfrac12(C_{44}+C_{55}),$$
$$C'_{66}=\tfrac14(C_{11}+C_{22}-2C_{12}),\quad C'_{16}=C'_{26}=\tfrac14(C_{22}-C_{11}),$$
$$C'_{36}=\tfrac12(C_{23}-C_{13}),\quad C'_{45}=\tfrac12(C_{44}-C_{55}).$$

| Stiffness in GPa | Cell axes (assumed) | Layout axes |
|---|---|---|
| 11 | 420 | 330 |
| 22 | 260 | 330 |
| 33 | 340 | 340 |
| 12 | 140 | 150 |
| 13 | 100 | 115 |
| 23 | 130 | 115 |
| 44 | 60 | 85.0 |
| 55 | 110 | 85.0 |
| 66 | 90 | 100 |
| 16 and 26 | 0 | −40.0 |
| 36 | 0 | 15.0 |
| 45 | 0 | −25.0 |

All other elements vanish in both sets of axes.

### Wrong attempt: truncation before inversion

**This attempt is wrong.** It starts from the layout axes. Equation (1) gives $K_V$ = 196 GPa and $G_V$ = 95.3 GPa. Since $C'_{16}$, $C'_{26}$, $C'_{36}$ and $C'_{45}$ are absent from (1), the attempt takes them to be irrelevant to the polycrystal and writes

$$C'_{16}=C'_{26}=C'_{36}=C'_{45}=0,\qquad \tilde S=(\text{truncated } C')^{-1}.\tag{4}$$

With $\tilde S$ in (2) it obtains $\tilde K_R$ = 195 GPa and $\tilde G_R$ = 93.9 GPa. Its wrong final answer is $\tilde A_U$ = 0.0747.

### Symptom

The same steps in the cell axes drop nothing, because the four elements are zero there. They return the same $K_V$ and $G_V$, but $K_R$ = 191 GPa, $G_R$ = 87.0 GPa and $A_U$ = 0.503. An average over all orientations cannot depend on the axes in which the single crystal is described. One of the two Reuss results is therefore wrong.

The product $C'\tilde S$ shows which one. It should be the unit matrix, but its element 54 is $C'_{45}/C'_{44}$ = −0.294.

### The faulty line

The fault is line (4). The Voigt moduli are linear in $C$, so an element absent from (1) has no influence on them. The reciprocal Reuss moduli $1/K_R$ and $1/G_R$ are linear in $S$, and the retained elements of $S$ depend on the dropped elements of $C$. In the layout axes, for instance,

$$S'_{44}=\frac{C'_{55}}{C'_{44}C'_{55}-C'^2_{45}},\qquad\text{whereas}\qquad \tilde S_{44}=\frac1{C'_{44}}.$$

The full $6\times6$ matrix has to be inverted first. Elements such as $S_{14}$, $S_{15}$, $S_{16}$ and $S_{45}$ may be ignored afterwards, since (2) does not contain them.

### Mended derivation

**Two invariants.** Let $D=\mathrm{diag}(1,1,1,\sqrt2,\sqrt2,\sqrt2)$, $\hat C=DCD$ and $\hat S=D^{-1}SD^{-1}=\hat C^{-1}$. In this form a rotation of the crystal acts on $\hat C$ and $\hat S$ through an orthogonal $6\times6$ matrix, which leaves $v=(1,1,1,0,0,0)^T/\sqrt3$ unchanged. Hence $v^T\hat Cv$ and $\mathrm{tr}\,\hat C$ are the same for every orientation and survive the averaging. The averaged stiffness is isotropic,

$$\langle\hat C\rangle=3K_V\,vv^T+2G_V(1-vv^T),$$

so that

$$3K_V=v^T\hat Cv=\tfrac13\left[C_{11}+C_{22}+C_{33}+2(C_{12}+C_{13}+C_{23})\right],$$
$$3K_V+10G_V=\mathrm{tr}\,\hat C=C_{11}+C_{22}+C_{33}+2(C_{44}+C_{55}+C_{66}).$$

Solving for the moduli gives (1). At uniform stress the compliance is averaged instead:

$$\frac1{3K_R}=v^T\hat Sv=\tfrac13\left[S_{11}+S_{22}+S_{33}+2(S_{12}+S_{13}+S_{23})\right],$$
$$\frac1{3K_R}+\frac5{2G_R}=\mathrm{tr}\,\hat S=S_{11}+S_{22}+S_{33}+\tfrac12(S_{44}+S_{55}+S_{66}).$$

This gives (2), with $S$ the inverse of the complete $C$. No crystal symmetry was used.

**Sign of the index.** For a unit vector $w$, the Cauchy–Schwarz inequality applied to $\hat C^{1/2}w$ and $\hat C^{-1/2}w$ gives $(w^T\hat Cw)(w^T\hat Sw)\ge1$, with equality if and only if $w$ is an eigenvector of $\hat C$. The choice $w=v$ yields $K_V/K_R\ge1$. Let $w_1,\dots,w_5$ complete $v$ to an orthonormal basis, with $c_n=w_n^T\hat Cw_n$ and $s_n=w_n^T\hat Sw_n$. Then

$$25\,\frac{G_V}{G_R}=\sum_n c_n\sum_n s_n\ge\Big(\sum_n\sqrt{c_ns_n}\Big)^2\ge25.$$

Hence $A_U\ge0$. If $A_U=0$, then $v$ and all $w_n$ are eigenvectors and the $c_n$ are equal, which is isotropy. Conversely, isotropy gives $A_U=0$.

**Sign of the slip.** Truncation keeps the $3\times3$ block of indices 1 to 3 and the single elements 44, 55 and 66. Let $C_B$ be any of these blocks, $C_r$ the block of the remaining indices and $X$ the coupling between the two. Block inversion gives

$$(S_B)^{-1}=C_B-XC_r^{-1}X^T,$$

so $S_B-C_B^{-1}$ is positive semidefinite. Truncation thus cannot raise any quadratic form of a retained compliance block. Both right-hand sides in (2) are sums of such forms with positive weights: $1/K_R$ belongs to the vector $(1,1,1)$, and

$$4(S_{11}+S_{22}+S_{33})-4(S_{12}+S_{13}+S_{23})=2\sum_{i<j\le3}(S_{ii}+S_{jj}-2S_{ij}).$$

It follows that $\tilde K_R\ge K_R$, $\tilde G_R\ge G_R$ and $\tilde A_U\le A_U$. The slip makes a crystal look less anisotropic or leaves the index unchanged.

### Size of the error

For the model oxide in the layout axes:

| Quantity | Truncated, wrong | Full inversion |
|---|---|---|
| $K_R$ in GPa | 195 | 191 |
| $G_R$ in GPa | 93.9 | 87.0 |
| $A_U$ | 0.0747 | 0.503 |

The full inversion reproduces the values found in the cell axes. The slip raises $K_R$ by 2.4 % and $G_R$ by 8.0 %. The index falls to less than a fifth of its correct value, because (3) measures the small distance between the Voigt and Reuss moduli, and the slip closes most of that distance.